# Run-to-run control of polish time under pad wear: solution key

**Question.** A polishing tool removes a film from one wafer per run. The polish time is reset after every run by an EWMA (exponentially weighted moving average) controller, while pad wear shifts the removed thickness steadily. Find (a) the recursion of the thickness error, (b) the condition for stability, (c) the asymptotic mean error, (d) the asymptotic variance, (e) the mean square error and the weight that minimises it, (f) the stability conditions when each reading arrives one run late, and (g) the values for a model polisher.

## Premises and conventions

Runs are numbered $t=1,2,3,\dots$. The polish time of run $t$ is $u_t$, the removed thickness is $y_t$, and the target is $T$. The error is defined as $e_t=y_t-T$, so a positive error means too much removal.

1. **Plant.** The removed thickness obeys
$$y_t=\alpha+\beta u_t+\delta t+\varepsilon_t .$$
The intercept $\alpha$, the gain $\beta\neq0$ and the drift per run $\delta$ are constants. Pad wear enters through $\delta$ alone; wear that reduces removal has $\delta<0$.
2. **Noise.** The $\varepsilon_t$ have zero mean and variance $\sigma^2$, and those of different runs are uncorrelated. The reading equals $y_t$, so there is no separate measurement error.
3. **Controller model.** The controller represents the tool by $y=a+bu$ with a fixed gain $b\neq0$ and an adjustable intercept $a$.
4. **Intercept estimate.** After run $t$ the estimate becomes
$$a_t=w\,(y_t-bu_t)+(1-w)\,a_{t-1},\qquad 0<w\le1 ,$$
where $w$ is the weight of the newest reading. The starting value $a_0$ is a fixed number.
5. **Recipe.** The next polish time puts the model on target:
$$u_{t+1}=\frac{T-a_t}{b},\qquad u_1=\frac{T-a_0}{b}.$$
The polish time is neither limited nor rounded.

Two abbreviations are used:
$$\xi=\frac{\beta}{b},\qquad k=w\xi .$$
The ratio $\xi$ measures the gain mismatch and equals 1 when the model gain is correct. The number $k$ is the effective loop gain.

## (a) Recursion of the error

The recipe rule, written for run $t$, gives $bu_t=T-a_{t-1}$. Therefore
$$y_t-bu_t=y_t-T+a_{t-1}=e_t+a_{t-1}.$$
Insert this into the intercept estimate:
$$a_t=w(e_t+a_{t-1})+(1-w)a_{t-1}=a_{t-1}+w e_t .$$
The estimate thus accumulates the weighted errors. The polish time changes by
$$u_{t+1}-u_t=-\frac{a_t-a_{t-1}}{b}=-\frac{w}{b}\,e_t .$$

Now subtract the plant equation of run $t$ from that of run $t+1$. The intercept $\alpha$ cancels, and the drift term leaves $\delta$:
$$e_{t+1}-e_t=\beta(u_{t+1}-u_t)+\delta+\varepsilon_{t+1}-\varepsilon_t .$$
With the change of polish time inserted, and $\beta w/b=k$, this becomes
$$\boxed{e_{t+1}=\lambda e_t+\delta+\varepsilon_{t+1}-\varepsilon_t,\qquad \lambda=1-w\xi}$$
The number $\lambda$ is the pole of the closed loop.

## (b) Stability without delay

The loop is called stable if the influence of the starting estimate dies out. Consider two sequences of runs with the same drift and noise but different $a_0$. Their difference $D_t$ satisfies the recursion without its driving terms:
$$D_{t+1}=\lambda D_t\quad\Rightarrow\quad D_t=\lambda^{t-1}D_1 .$$
This tends to zero for every $D_1$ if and only if $|\lambda|<1$, that is, $-1<1-w\xi<1$. Hence
$$\boxed{0<w\xi<2}$$

The lower limit requires $\xi>0$, so the model gain must have the sign of the true gain. The upper limit bounds the correction. For $1<w\xi<2$ the pole is negative, and $D_t$ changes sign from run to run while it shrinks.

## (c) Asymptotic mean error

Let $m_t$ be the expectation of $e_t$. The noise terms have zero mean, so
$$m_{t+1}=\lambda m_t+\delta .$$
A constant solution $m_\infty$ satisfies $(1-\lambda)m_\infty=\delta$. Since $1-\lambda=w\xi$,
$$m_\infty=\frac{\delta}{w\xi}.$$
Subtracting the equation for $m_\infty$ from the recursion gives
$$m_t-m_\infty=\lambda^{t-1}(m_1-m_\infty),$$
so the mean converges to $m_\infty$ whenever the loop is stable.

The controller therefore follows the wear with a constant offset. Its mean change of polish time tends to
$$-\frac{w}{b}\,m_\infty=-\frac{w}{b}\,\frac{\delta b}{w\beta}=-\frac{\delta}{\beta}$$
per run. Multiplied by $\beta$, this change compensates the drift $\delta$. For $\delta<0$ and $\beta>0$ the polish time grows.

## (d) Asymptotic variance

Let $d_t=e_t-m_t$ be the random part of the error. Subtracting the mean recursion from the error recursion gives
$$d_{t+1}=\lambda d_t+\varepsilon_{t+1}-\varepsilon_t,\qquad d_1=\varepsilon_1 .$$
The starting value follows because $u_1$ is a fixed number.

The variance calculation needs the correlation between $d_t$ and $\varepsilon_t$. The recursion shows that $d_t$ equals $\varepsilon_t$ plus a combination of earlier noise values. These are uncorrelated with $\varepsilon_t$, so
$$\langle d_t\varepsilon_t\rangle=\sigma^2 .$$
The new value $\varepsilon_{t+1}$ is uncorrelated with both $d_t$ and $\varepsilon_t$.

Square the recursion and take the expectation, with $v_t=\langle d_t^2\rangle$:
$$v_{t+1}=\lambda^2v_t+\sigma^2+\sigma^2-2\lambda\sigma^2
=\lambda^2v_t+2(1-\lambda)\sigma^2 .$$
The cross term is negative for $\lambda>0$ because the noise of run $t$ enters $d_t$ with a plus sign and the driving term with a minus sign.

For $|\lambda|<1$ the factor $\lambda^2$ is below 1, and $v_t$ converges to the fixed point
$$v_\infty=\frac{2(1-\lambda)\sigma^2}{1-\lambda^2}=\frac{2\sigma^2}{1+\lambda}=\frac{2\sigma^2}{2-w\xi}.$$

**Check by the noise response.** Repeated substitution in the recursion for $d_t$ gives
$$d_t=\varepsilon_t-k\sum_{j=1}^{t-1}\lambda^{j-1}\varepsilon_{t-j}.$$
The noise values are uncorrelated, so the squares of the coefficients add. As $t\to\infty$,
$$\frac{v_\infty}{\sigma^2}=1+\frac{k^2}{1-\lambda^2}=1+\frac{k^2}{k(2-k)}=1+\frac{k}{2-k}=\frac{2}{2-k}.$$
This agrees with the fixed point. The term 1 is the noise of the current run. The term $k/(2-k)$ is the variance that the controller adds by reacting to past noise.

## (e) Mean square error and best weight

The expectation of $e_t^2$ is the square of the mean plus the variance. Its limit is
$$\boxed{M=\left(\frac{\delta}{w\xi}\right)^2+\frac{2\sigma^2}{2-w\xi},\qquad 0<w\xi<2}$$
The first term falls with increasing $k=w\xi$, and for $\sigma>0$ the second one rises. A minimum follows from
$$\frac{dM}{dk}=-\frac{2\delta^2}{k^3}+\frac{2\sigma^2}{(2-k)^2}.$$
For $\delta\neq0$ and $\sigma>0$, multiply by the positive quantity $k^3/(2\sigma^2)$. The derivative then has the sign of
$$\frac{k^3}{(2-k)^2}-\frac{\delta^2}{\sigma^2}.$$
The fraction $k^3/(2-k)^2$ increases from zero to infinity on $0<k<2$, because its numerator increases and its denominator decreases. The derivative thus changes sign once, from negative to positive. The minimum lies at the root $k_*$ of
$$\frac{k_*^3}{(2-k_*)^2}=\frac{\delta^2}{\sigma^2}.$$
The corresponding weight is $w_*=k_*/\xi$. It satisfies the premise $w\le1$ if $k_*\le\xi$.

## (f) One run of metrology delay

The reading $y_t$ is now missing when $u_{t+1}$ is chosen, and $y_{t-1}$ is the newest one available. The recipe rule $u_{t+1}=(T-a_t)/b$ is kept, and the estimates $a_0$ and $a_1$ are arbitrary starting values. For $t\ge2$ the late reading can be used in two ways.

- **Incremental rule.** The late error is added to the current estimate: $a_t=a_{t-1}+we_{t-1}$.
- **Paired rule.** The late reading is combined with the polish time that produced it: $a_t=w(y_{t-1}-bu_{t-1})+(1-w)a_{t-1}$.

Without delay the two rules coincide, as part (a) showed. With delay they differ.

### A criterion for two roots

Let $P(z)=z^2+pz+q$ have real coefficients. Both roots satisfy $|z|<1$ if and only if
$$P(1)>0,\qquad P(-1)>0,\qquad |q|<1 .$$

*Proof.* For a non-real pair, $|z|^2=q$, so the roots lie inside the unit circle if and only if $q<1$. In this case $q>0$, and $P$ is positive on the real axis, so the other conditions hold.

For real roots $z_1,z_2$, use $q=z_1z_2$ and
$$P(1)=(1-z_1)(1-z_2),\qquad P(-1)=(1+z_1)(1+z_2).$$
If both roots lie between $-1$ and 1, all three conditions follow. Conversely, $P(1)>0$ places both roots below 1 or both above 1. The second case would give $q>1$ and is excluded. Likewise, $P(-1)>0$ places both roots above $-1$ or both below $-1$, and the second case again gives $q>1$. Both roots therefore lie between $-1$ and 1. $\square$

### Incremental rule

The change of polish time is $u_{t+1}-u_t=-(w/b)e_{t-1}$. The difference of the plant equations then gives
$$e_{t+1}=e_t-k e_{t-1}+\delta+\varepsilon_{t+1}-\varepsilon_t .$$
The difference of two sequences with equal disturbances obeys this recursion without the driving terms. Trying $D_t\propto z^t$ gives
$$z^2-z+k=0 .$$
Here $P(1)=k$, $P(-1)=2+k$ and $q=k$. The criterion yields
$$\boxed{0<w\xi<1\quad\text{(incremental rule)}}$$
The delay halves the permitted range of the loop gain.

### Paired rule

From $bu_{t-1}=T-a_{t-2}$ the estimate becomes
$$a_t=(1-w)a_{t-1}+wa_{t-2}+we_{t-1}.$$
The plant equation with the recipe inserted reads
$$e_t=n_t-\xi a_{t-1},\qquad n_t=\alpha+\delta t+\varepsilon_t-T+\xi T .$$
Write it for run $t+1$ and insert $a_t$. Then eliminate the earlier estimates with $\xi a_{t-1}=n_t-e_t$ and $\xi a_{t-2}=n_{t-1}-e_{t-1}$:
$$e_{t+1}=(1-w)e_t+w(1-\xi)e_{t-1}+n_{t+1}-(1-w)n_t-wn_{t-1}.$$
In the last three terms the constants cancel. The drift contributes
$$\delta\,[\,t+1-(1-w)t-w(t-1)\,]=(1+w)\delta .$$

The characteristic equation is
$$z^2-(1-w)z-w(1-\xi)=0 .$$
It gives $P(1)=w\xi$, $P(-1)=2-2w+w\xi$ and $q=w\xi-w$. The first condition requires $w\xi>0$. The second then holds because $w\le1$. The third reads $-1<w\xi-w<1$; its left part holds because $w\xi>0$ and $w\le1$. What remains is
$$\boxed{0<w\xi<1+w\quad\text{(paired rule)}}$$
Since $1<1+w\le2$, this range is wider than that of the incremental rule. It is narrower than the range without delay, except at $w=1$, where the two agree.

### Offset with delay

In a stable loop the mean tends to the constant solution of its recursion. For the incremental rule this requires $km_\infty=\delta$, so $m_\infty=\delta/(w\xi)$ as before. For the paired rule,
$$m_\infty\,[1-(1-w)-w(1-\xi)]=(1+w)\delta
\quad\Rightarrow\quad m_\infty=\frac{(1+w)\delta}{w\xi}.$$
At equal $w$ and $\xi$ the paired rule has the larger offset by the factor $1+w$.

## (g) Numerical illustration: a model polisher

The target and the controller settings are given. The plant gain, drift and noise are assumed parameters of a model polisher.

| Quantity | Value | Status |
|---|---|---|
| Target removal $T$ | 500 nm | given |
| Model gain $b$ | 4 nm/s | given |
| Weight $w$ | 0.4 | given |
| Plant gain $\beta$ | 5 nm/s | assumed |
| Drift $\delta$ | −2 nm per run | assumed |
| Noise $\sigma$ | 5 nm | assumed |

**Stability.** The gain ratio is $\xi=$ 1.25, and the loop gain is $w\xi=$ 0.500. The pole is $\lambda=$ 0.500, so the loop without delay is stable. Five runs multiply the distance of the mean error from its limit by 0.0312.

**Error.** The mean error tends to −4.00 nm; the negative sign means too little removal. The polish time grows on average by 0.400 s per run. The standard deviation tends to 5.77 nm. Together,
the mean square error is 49.3 nm², and its root is 7.02 nm, or 1.40 % of the target.

**Best weight.** The condition of part (e) has the root $k_*=$ 0.660, which corresponds to $w_*=$ 0.528. This weight is below 1 and therefore allowed. It lowers the root mean square error to 6.82 nm.

**Delay.** With readings one run late, the weight 0.4 satisfies both conditions of part (f). The mean error is −4.00 nm for the incremental rule and −5.60 nm for the paired rule.

Now raise the weight to 0.9, which gives $w\xi=$ 1.12. Both characteristic equations then have non-real root pairs, whose modulus is $\sqrt q$. For the incremental rule the modulus is 1.06, which exceeds 1, so the loop is unstable. For the paired rule it is 0.474, which is below 1, so the loop is stable. The permitted weight in this model polisher thus depends on how the late reading is used.